# Loss Tangent of a Porous Dielectric from Complex Maxwell Garnett Theory: a numerical check

```python
# Result under test: a matrix with permittivity 4(1 - 0.010i) and 40 percent
# lossless spherical air pores has a Maxwell Garnett loss tangent near 0.0079.
# Convention: exp(+i w t), eps = k (1 - i tan_delta), all eps relative.
# eps_m: matrix, eps_p: pore, f: pore volume fraction, E0: mean film field.
# Independent roads: radial finite elements for a coated sphere, and
# three-dimensional finite volumes for a simple cubic array of pores.
import numpy as np
from scipy.linalg import solve_banded
from scipy.constants import c


def maxwell_garnett(host, inclusion, fraction):
    top = inclusion * (1 + 2 * fraction) + 2 * host * (1 - fraction)
    bottom = inclusion * (1 - fraction) + host * (2 + fraction)
    return host * top / bottom


def loss_tangent(eps):
    return -eps.imag / eps.real


def layered_sphere(radii, layer_eps, n=2000):
    """Solve div(eps grad(u(r) cos(theta))) = 0 with u(1) = 1.
    Returns effective eps, the mean |E|^2 contribution of each layer
    (already weighted by its volume), and the field in the core."""
    edges = [0.0] + list(radii)
    parts = [np.linspace(edges[j], edges[j + 1], n + 1)[(j > 0):]
             for j in range(len(radii))]
    r = np.concatenate(parts)
    h = np.diff(r)
    eps = np.repeat(np.array(layer_eps, dtype=complex), n)
    stiff = (r[1:]**3 - r[:-1]**3) / (3 * h**2)
    diagonal = eps * (stiff + 2 * h / 3)
    coupling = eps * (-stiff + h / 3)
    size = len(r) - 2
    band = np.zeros((3, size), dtype=complex)
    band[0, 1:] = coupling[1:-1]
    band[1] = diagonal[:-1] + diagonal[1:]
    band[2, :-1] = coupling[1:-1]
    rhs = np.zeros(size, dtype=complex)
    rhs[-1] = -coupling[-1]
    u = np.zeros(len(r), dtype=complex)
    u[-1] = 1.0
    u[1:-1] = solve_banded((1, 1), band, rhs)
    a, b = u[:-1], u[1:]
    bilinear = stiff * (b - a)**2 + 2 * h / 3 * (a * a + b * b + a * b)
    square = (stiff * abs(b - a)**2 + 2 * h / 3 *
              (abs(a)**2 + abs(b)**2 + (a * b.conj()).real))
    return (np.sum(eps * bilinear), square.reshape(len(radii), n).sum(axis=1),
            u[n] / r[n])


def cubic_array(eps_matrix, eps_pore, fraction, n):
    """Real permittivity of a simple cubic array, from one octant of a cell."""
    s = (2 * np.arange(n) + 1)**2
    dist2 = s[:, None, None] + s[None, :, None] + s[None, None, :]
    wanted = fraction * n**3
    limit = np.sort(dist2.ravel())[int(np.ceil(wanted)) - 1]
    inside, rim = dist2 < limit, dist2 == limit
    # Cells exactly at the limiting distance are partly pore, partly matrix,
    # so that the pore fraction is met without breaking the cubic symmetry.
    rim_part = (wanted - inside.sum()) / rim.sum()
    assert 0 <= rim_part <= 1
    pore = inside + rim_part * rim
    assert abs(pore.mean() - fraction) < 1e-12
    eps = eps_matrix + (eps_pore - eps_matrix) * pore
    lower, upper, links = [], [], []
    for axis in range(3):
        lo = [slice(None)] * 3
        hi = [slice(None)] * 3
        lo[axis], hi[axis] = slice(None, -1), slice(1, None)
        lo, hi = tuple(lo), tuple(hi)
        lower.append(lo)
        upper.append(hi)
        links.append(2 * eps[lo] * eps[hi] / (eps[lo] + eps[hi]))

    def operate(p):
        out = np.zeros_like(p)
        for lo, hi, g in zip(lower, upper, links):
            flow = g * (p[hi] - p[lo])
            out[lo] -= flow
            out[hi] += flow
        out[0] += 2 * eps[0] * p[0]
        out[-1] += 2 * eps[-1] * p[-1]
        return out

    rhs = np.zeros_like(eps)
    rhs[-1] = 2 * eps[-1]
    phi = np.zeros_like(eps) + ((np.arange(n) + 0.5) / n)[:, None, None]
    residual = rhs - operate(phi)
    direction = residual.copy()
    rr = np.sum(residual**2)
    target = 1e-16 * np.sum(rhs**2)
    for _ in range(3000):
        if rr < target:
            break
        image = operate(direction)
        step = rr / np.sum(direction * image)
        phi += step * direction
        residual -= step * image
        new = np.sum(residual**2)
        direction = residual + (new / rr) * direction
        rr = new
    assert rr < target
    return np.sum(2 * eps[0] * phi[0]) / n


# Inputs
k_m, tan_m, eps_p, f = 4.0, 0.010, 1.0, 0.40
eps_m = k_m * (1 - 1j * tan_m)
pore_nm, freq_ghz = 3.0, 10.0

# Maxwell Garnett result and its parts
top = eps_p * (1 + 2 * f) + 2 * eps_m * (1 - f)
bottom = eps_p * (1 - f) + eps_m * (2 + f)
film = maxwell_garnett(eps_m, eps_p, f)
tan_film = loss_tangent(film)

# Coated sphere with loss
a = f**(1 / 3)
film_fem, _, core_fem = layered_sphere([a, 1.0], [eps_p, eps_m])
assert abs(film_fem / film - 1) < 1e-5
assert abs(loss_tangent(film_fem) / tan_film - 1) < 1e-4
assert abs(core_fem - 3 * eps_m / bottom) < 1e-5
assert abs(tan_film - 0.0079) < 5e-5

# Energy shares without loss
k_film = maxwell_garnett(k_m, eps_p, f)
field_p = 3 * k_m / (eps_p * (1 - f) + k_m * (2 + f))
field_m = (1 - f * field_p) / (1 - f)
q = (9 * f * eps_p * k_m / ((eps_p * (1 + 2 * f) + 2 * k_m * (1 - f))
                            * (eps_p * (1 - f) + k_m * (2 + f))))
k_fem, squares, _ = layered_sphere([a, 1.0], [eps_p, k_m])
share_m_fem = k_m * squares[1] / k_fem.real
assert abs(share_m_fem - (1 - q)) < 1e-5
mean_square_m = squares[1] / (1 - f)
assert mean_square_m > 1.02 * field_m**2
tan_energy = (1 - q) * tan_m
assert abs(tan_energy / tan_film - 1) < 1e-4

# Dilute limit: response of one isolated pore
f_small = 1e-3
dilute, _, _ = layered_sphere([f_small**(1 / 3), 1.0], [eps_p, eps_m], 4000)
slope_fem = (dilute - eps_m) / f_small
slope = 3 * eps_m * (eps_p - eps_m) / (eps_p + 2 * eps_m)
assert abs(slope_fem / slope - 1) < 2e-3  # next term is of order f_small

# Simple cubic array; matrix energy share from a logarithmic derivative
change = 0.02
cubic_k, cubic_share = [], []
for n in (24, 48):
    k_up = cubic_array(k_m * (1 + change), eps_p, f, n)
    k_down = cubic_array(k_m * (1 - change), eps_p, f, n)
    cubic_k.append(np.sqrt(k_up * k_down))
    cubic_share.append(np.log(k_up / k_down)
                       / np.log((1 + change) / (1 - change)))
# The tolerances allow for the staircase shape of the pore surface.
assert abs(cubic_k[1] / cubic_k[0] - 1) < 0.015
assert abs(cubic_k[1] / k_film - 1) < 0.02
assert abs(cubic_share[1] / (1 - q) - 1) < 0.03

# Symmetric Bruggeman model, root with positive real part
b = (3 * f - 1) * eps_p + (2 - 3 * f) * eps_m
brug = (b + np.sqrt(b * b + 8 * eps_p * eps_m)) / 4
balance = (f * (eps_p - brug) / (eps_p + 2 * brug)
           + (1 - f) * (eps_m - brug) / (eps_m + 2 * brug))
assert abs(balance) < 1e-12 and brug.real > 0 and brug.imag < 0

# Water coating on the pore wall, rough liquid permittivity at 10 GHz
water, water_part = 60 - 30j, 0.01
wet_pore = maxwell_garnett(water, eps_p, 1 - water_part)
wet = maxwell_garnett(eps_m, wet_pore, f)
core = a * (1 - water_part)**(1 / 3)
wet_fem, _, _ = layered_sphere([core, a, 1.0], [eps_p, water, eps_m])
assert abs(wet_fem / wet - 1) < 1e-4
assert loss_tangent(wet) > 2 * tan_film
water_nm = pore_nm / 2 * (1 - (1 - water_part)**(1 / 3))

# Retardation
wave_nm = c / (freq_ghz * 1e9 * np.sqrt(film.real)) * 1e9
assert pore_nm / wave_nm < 1e-5


def show(label, value, digits=4, unit="dimensionless"):
    print(f"{label}: {value:.{digits}f} [{unit}]")


show("matrix k", k_m, 1)
show("matrix loss tangent", tan_m, 3)
show("pore fraction", 100 * f, 0, "percent")
show("matrix permittivity, complex", eps_m, 3)
show("numerator bracket", top, 4)
show("denominator bracket", bottom, 4)
show("film permittivity, complex", film, 5)
show("film k", film.real, 3)
show("film loss tangent", tan_film, 6)
show("coated sphere, finite elements: k", film_fem.real, 3)
show("coated sphere, finite elements: loss tangent",
     loss_tangent(film_fem), 6)
show("pore field / mean field, lossless", field_p)
show("mean matrix field / mean field, lossless", field_m)
show("square of mean matrix field / E0^2", field_m**2)
show("mean square matrix field / E0^2", mean_square_m)
show("energy share of pores q", q)
show("energy share of matrix 1-q", 1 - q)
show("energy share of matrix, finite elements", share_m_fem)
show("loss tangent from energy share", tan_energy, 6)
show("loss tangent if scaled by solid volume", (1 - f) * tan_m, 4)
show("dilute slope, formula", slope, 4)
show("dilute slope, finite elements", slope_fem, 4)
show("cubic array k, coarse grid (24)", cubic_k[0], 3)
show("cubic array k, fine grid (48)", cubic_k[1], 3)
show("cubic array loss tangent, coarse grid", cubic_share[0] * tan_m, 5)
show("cubic array loss tangent, fine grid", cubic_share[1] * tan_m, 5)
show("Bruggeman k", brug.real, 3)
show("Bruggeman loss tangent", loss_tangent(brug), 5)
show("Bruggeman change of loss tangent",
     100 * (loss_tangent(brug) / tan_film - 1), 1, "percent")
show("pore diameter", pore_nm, 1, "nm")
show("frequency", freq_ghz, 0, "GHz")
print(f"wavelength in film: {wave_nm:.2e} [nm]")
print(f"pore diameter / wavelength: {pore_nm / wave_nm:.1e} [dimensionless]")
show("water permittivity, rough", water, 0)
show("water part of pore volume", 100 * water_part, 0, "percent")
show("equivalent water thickness", water_nm, 4, "nm")
show("wet pore permittivity, complex", wet_pore, 3)
show("wet film k", wet.real, 2)
show("wet film loss tangent", loss_tangent(wet), 3)
show("wet / dry loss tangent", loss_tangent(wet) / tan_film, 1)
print("done: every assertion held")
```

Running it gives:

```
matrix k: 4.0 [dimensionless]
matrix loss tangent: 0.010 [dimensionless]
pore fraction: 40 [percent]
matrix permittivity, complex: 4.000-0.040j [dimensionless]
numerator bracket: 6.6000-0.0480j [dimensionless]
denominator bracket: 10.2000-0.0960j [dimensionless]
film permittivity, complex: 2.58824-0.02035j [dimensionless]
film k: 2.588 [dimensionless]
film loss tangent: 0.007861 [dimensionless]
coated sphere, finite elements: k: 2.588 [dimensionless]
coated sphere, finite elements: loss tangent: 0.007861 [dimensionless]
pore field / mean field, lossless: 1.1765 [dimensionless]
mean matrix field / mean field, lossless: 0.8824 [dimensionless]
square of mean matrix field / E0^2: 0.7785 [dimensionless]
mean square matrix field / E0^2: 0.8478 [dimensionless]
energy share of pores q: 0.2139 [dimensionless]
energy share of matrix 1-q: 0.7861 [dimensionless]
energy share of matrix, finite elements: 0.7861 [dimensionless]
loss tangent from energy share: 0.007861 [dimensionless]
loss tangent if scaled by solid volume: 0.0060 [dimensionless]
dilute slope, formula: -4.0000+0.0578j [dimensionless]
dilute slope, finite elements: -3.9986+0.0578j [dimensionless]
cubic array k, coarse grid (24): 2.559 [dimensionless]
cubic array k, fine grid (48): 2.568 [dimensionless]
cubic array loss tangent, coarse grid: 0.00771 [dimensionless]
cubic array loss tangent, fine grid: 0.00775 [dimensionless]
Bruggeman k: 2.500 [dimensionless]
Bruggeman loss tangent: 0.00727 [dimensionless]
Bruggeman change of loss tangent: -7.5 [percent]
pore diameter: 3.0 [nm]
frequency: 10 [GHz]
wavelength in film: 1.86e+07 [nm]
pore diameter / wavelength: 1.6e-07 [dimensionless]
water permittivity, rough: 60-30j [dimensionless]
water part of pore volume: 1 [percent]
equivalent water thickness: 0.0050 [nm]
wet pore permittivity, complex: 1.398-0.201j [dimensionless]
wet film k: 2.80 [dimensionless]
wet film loss tangent: 0.045 [dimensionless]
wet / dry loss tangent: 5.7 [dimensionless]
done: every assertion held
```
